Vincent–Phatak matching for Coulomb scattering in momentum space, compared with screening

**1. A cut Coulomb potential with nothing else in it**

Let a particle of unit mass move in the potential z/r for r < R and in no potential for r > R. Atomic units are used, so the energy is E = k²/2, and η = z/k measures the strength of the Coulomb force. Inside R the regular radial solution is the Coulomb function F_l. Outside it is a free wave,

u = cos D F⁰ + sin D G⁰, F⁰ = kr j_l(kr), G⁰ = −kr y_l(kr).

The phase D is generally not zero. It also has no limit as R grows, because F_l carries a logarithmic phase:

F_l → sin(kr − η ln 2kr − lπ/2 + σ_l), σ_l = arg Γ(l+1+iη).

Yet no short-range force is present, and the phase relative to F_l must be zero. It can be recovered at the edge. With W[a,b] = ab′ − a′b, a prime meaning d/dr, continuity of u and u′ makes the free wave proportional to F_l at R in both value and slope. Hence W[F,u] = 0 there, whatever R is. The drifting number D and the Coulomb functions at R together contain the right answer.

**2. The conversion formula**

Now let V = z/r + V_s, where V_s is short-ranged. Without a cut, the regular solution beyond the range of V_s is proportional to F + τG, with τ = tan δ. Here G is the irregular Coulomb function, whose asymptotic form has cosine in place of sine, and δ is the wanted phase, defined modulo π.

Cut the whole of V at R. For r < R the radial equation

u″ = [2V + l(l+1)/r² − k²]u

is unchanged, so the regular solution is unchanged up to a factor. At R it joins on to u = F⁰ + tan D G⁰. Equal logarithmic derivatives mean

0 = W[u, F+τG] = W[u,F] + τW[u,G].

Since W[u,F] = −W[F,u], this gives τ = W[F,u]/W[u,G], or

tan δ = (W[F,F⁰] + tan D W[F,G⁰]) / (W[F⁰,G] + tan D W[G⁰,G]) at r = R.

This is Vincent–Phatak matching. It is exact at finite R if V_s vanishes beyond R. For η = 0 the Coulomb functions become free ones; then W[F,G⁰] = W[F⁰,G] = −k, the other two Wronskians vanish, and δ = D. If D is near π/2, one uses u = cos D F⁰ + sin D G⁰ to avoid the large tangent.

The slope of F follows from a ladder relation. With ρ = kr and c = η/(l+1),

dF_l/dρ = [(l+1)/ρ + c]F_l − √(1+c²) F_{l+1}.

To see this, set w = (l+1)/ρ + c. The product (−d/dρ − w)(d/dρ − w) equals −d²/dρ² + w′ + w², which is the Coulomb operator for l plus c². The reversed product has −w′ and belongs to l+1. So d/dρ − w turns a solution for l into one for l+1, and the asymptotic phases fix the factor −√(1+c²). The same relation holds for G.

**3. The cut phase from momentum space**

Write the standing-wave solution as ψ(r), and define

V_l(p,q) = ∫₀^R r² j_l(pr) V(r) j_l(qr) dr,
K(p) = ∫₀^R r² j_l(pr) V(r) ψ(r) dr.

The orthogonality relation ∫₀^∞ r² j_l(pr) j_l(qr) dr = πδ(p−q)/(2p²) supplies the measure 2q²dq/π. Dividing by k²/2 − q²/2 supplies another factor 2:

ψ(r) = j_l(kr) + (4/π) P∫₀^∞ q² j_l(qr) K(q)/(k²−q²) dq.

Multiplication by r² j_l(pr)V and integration give

K(p) = V_l(p,k) + (4/π) P∫₀^∞ q² V_l(p,q) K(q)/(k²−q²) dq.

To read off D, one needs the Green function

P∫₀^∞ q² j_l(qr) j_l(qr′)/(k²−q²) dq = (πk/2) j_l(kr_<) y_l(kr_>).

The free radial operator turns the left side into πδ(r−r′)/(2r²). The principal value averages outgoing and incoming waves, which leaves y_l at large r. The coefficient follows from the jump in slope, because j_l y_l′ − j_l′ y_l = 1/x² when primes mean d/dx. Outside R, therefore, ψ = j_l + 2kK(k)y_l. Multiplying by kr gives F⁰ − 2kK(k)G⁰, so

tan D = −2kK(k).

For a numerical solution, stop the integral at P > k. Partial fractions give

L = P∫₀^P dq/(k²−q²) = ln[(P+k)/(P−k)]/(2k).

Subtract k²V_l(p,k)K(k) from the numerator and add it back, multiplied by L. The subtracted integrand is finite at q = k. With Gauss–Legendre nodes q_i and weights w_i, and with q₀ = k as an extra point, the equation becomes

K(p) − Σ_j V_l(p,q_j) g_j K(q_j) = V_l(p,k),
g_i = (4/π) w_i q_i²/(k²−q_i²) for i ≥ 1,
g₀ = (4/π) k² [L − Σ_i w_i/(k²−q_i²)].

Setting p equal to each q_j closes the linear system.

The integrands oscillate as fast as cos 2qR, so the number of nodes must grow with RP. In the calculations below it is the integer part of 0.8RP, plus 60, for both r and q. With smooth screening, R in this rule is replaced by the radius at which the integration stops.

**4. Three sources of error**

*The momentum limit.* A sharp edge produces a slow tail in K(q). Let g be the full propagator and g_P the truncated one. In matrix form K⁻¹ = V⁻¹ − g, so

K − K_P = K_P(g−g_P)K.

To first order K_P on the right becomes K. The omitted propagator is negative, and for q ≫ k it tends to −4/π, so

K_P(k) − K(k) ≈ (4/π)∫_P^∞ K(q)² dq.

Let u have unit free amplitude. Then krψ = u/cos D. For large q, qr j_l(qr) is sin(qr−lπ/2) near the edge, and one integration by parts gives

K(q) ≈ −V(R)u(R) cos(qR−lπ/2)/(kq² cos D).

This assumes that V is smooth at the origin, so that the edge dominates. For RP ≫ 1 the squared cosine averages to 1/2, and the remaining integral of q⁻⁴ is 1/(3P³). Since dD = −2k cos²D dK,

D_P − D ≈ −4V(R)²u(R)²/(3πkP³).

*Error transfer.* At fixed R, differentiate the logarithmic derivative Λ = u′/u with respect to the phase. For a unit-amplitude free solution, ∂u/∂D = −sin D F⁰ + cos D G⁰ and W[u,∂u/∂D] = W[F⁰,G⁰] = −k. Thus dΛ/dD = −k/u². The Coulomb solution u_C = cos δ F + sin δ G obeys the same relation, since W[F,G] = −k. Equal Λ then implies

dδ/dD = u_C²/u² = a².

The two solutions are proportional at R, so a remains well defined at a node, where the slopes give the ratio. An error in D becomes a² times that error in δ.

*The short-range tail.* Let δ_R be the phase when V_s is dropped beyond R, and let u_R be its unit-amplitude solution. The complete solution u_C satisfies, for r > R,

(u_C′u_R − u_Cu_R′)′ = 2V_s u_C u_R.

The bracket is zero at R and tends to k sin(δ_R−δ) at infinity. Integrating, and then replacing u_C by u_R for a small tail, gives

δ − δ_R ≈ −(2/k)∫_R^∞ V_s u_R² dr.

A larger P cannot remove this error; a larger R can.

**5. Worked example: an ion with a softened core**

Take the model potential

V(r) = z erf(r/b)/r + A exp(−r²/b²),

with b = 1 bohr, A = 1 hartree and k = 1 bohr⁻¹. The energy is 0.5 hartree, or 13.6 eV. For z = −1 this represents an electron and a singly charged ion. The short-range part is

V_s = −z erfc(r/b)/r + A exp(−r²/b²).

The model has no exchange, polarisation or inelastic channel.

Matching at R = 6 bohr with P = 40 bohr⁻¹ needs 0.8 × 6 × 40 + 60 = 252 nodes. Reference phases come from Runge–Kutta integration of the uncut radial equation, matched to Coulomb functions at 12 bohr. For z = −1, in radians:

l = 0: D = −1.443191, δ = −1.140759, error −1.6×10⁻⁷
l = 1: D = −1.389365, δ = −0.309253, error −9.5×10⁻¹⁰
l = 2: D = +1.550735, δ = −0.049557, error −1.6×10⁻⁷

The errors are differences from the reference phases. The negative δ agree with a repulsive V_s, both of whose terms are positive here.

For l = 0 the cut phase can also be compared with direct integration of the same cut problem. Its error is −1.159×10⁻⁵, −1.429×10⁻⁶ and −1.793×10⁻⁷ rad for P = 10, 20 and 40 bohr⁻¹. The edge formula gives −1.151×10⁻⁵, −1.438×10⁻⁶ and −1.798×10⁻⁷ rad. With a² = 0.8741, the last actual error becomes

0.8741 × (−1.793×10⁻⁷) = −1.57×10⁻⁷ rad,

which accounts for the error of the converted phase.

The much smaller error for l = 1 comes from the factor u(R)². At kr = 6, F⁰ = −1.007 and G⁰ = −0.119, so the printed D gives u(R) ≈ −0.064. For l = 0, u(R) ≈ −0.99. The edge happens to lie near a node for l = 1; this is no general advantage of that partial wave.

For z = +1 the converted phases are −0.029630, −0.006546 and −0.000696 rad for l = 0, 1, 2. The two terms of V_s now have opposite signs. The l = 2 error is −2.2×10⁻⁷ rad, small in absolute terms but about 3×10⁻⁴ of the phase itself. Weakly affected partial waves need a tighter absolute tolerance if their relative accuracy matters.

Matching too early shows the tail error. At R = 2.5 bohr, with z = −1 and l = 0, the reference phase minus the matched phase is −1.663×10⁻⁴ rad. The tail integral, evaluated by Gauss–Legendre quadrature out to 6 bohr, gives −1.664×10⁻⁴ rad.

**6. Renormalising the sharp cut without matching**

One may instead subtract the known logarithm from D. To find what remains, put ρ = kr and λ = l(l+1). At large ρ the local wave number in the Coulomb field is

κ = k√(1 − 2η/ρ − λ/ρ²)
 = k[1 − η/ρ − (η²+λ)/(2ρ²) + O(ρ⁻³)].

Integration gives the local phase Θ = θ + (η²+λ)/(2ρ), where

θ = ρ − η ln 2ρ − lπ/2 + σ_l + δ.

The free wave outside has local phase Φ = ρ − lπ/2 + D + λ/(2ρ). Slopes of the slowly varying amplitudes enter the match at order ρ⁻². To order ρ⁻¹, therefore,

tan Φ = (k/κ) tan Θ = (1+η/ρ) tan Θ,
Φ = Θ + (η/2ρ) sin 2Θ.

The centrifugal terms cancel, leaving

D = σ_l − η ln 2kR + δ + [η² + η sin 2θ]/(2kR) + O(R⁻²),

modulo π, with θ taken at R. At fixed l the renormalised phase converges, but with an oscillating 1/R error.

For z = −1, l = 0 and R = 10 bohr, D = −0.906866 and σ₀ = 0.301640. The phase to subtract is 0.30164 + ln 20 = 3.29737. Subtracting it and adding π gives −1.06265 rad, so the error relative to the reference δ is

−1.06265 + 1.14076 = +0.07811 rad.

At R = 20 and 40 bohr the errors are +0.00085 and +0.02156 rad. The small middle value is not convergence: for η = −1 the leading error is (1 − sin 2θ)/(2kR), which nearly vanishes there. Two successive radii that agree would be an unsafe stopping rule.

**7. Smooth screening and two ways to renormalise it**

Replace z erf(r/b)/r by the same function times exp[−(r/R)ⁿ], where R is now a screening radius. Take n > 2, so that the next correction is O(R⁻²). Choose r₁ beyond the core but far inside R. Up to r₁ the phase is the Coulomb one; beyond it η in κ is multiplied by f = exp[−(r/R)ⁿ]. The centrifugal terms cancel again, and the final free phase is

D = σ_l + δ − η ln 2kr₁ − η∫_{r₁}^∞ f dr/r + (η²/2k)[1/r₁ − ∫_{r₁}^∞ f² dr/r²] + O(R⁻²).

There is no sin 2θ term at this order, since the wave number changes gradually and not at an edge.

With t = (r/R)ⁿ, the first integral is (1/n)∫ e⁻ᵗ dt/t. Its small-t₁ form is ln(R/r₁) − γ/n, where γ is Euler's constant. The square bracket is ∫_{r₁}^∞ (1−f²) dr/r². To leading order its lower limit may be moved to zero. With x = r/R and one integration by parts,

∫₀^∞ [1−exp(−2xⁿ)] dx/x² = 2n∫₀^∞ xⁿ⁻² exp(−2xⁿ) dx = 2^(1/n) Γ(1−1/n).

The last step uses t = 2xⁿ. Hence

D = σ_l − η ln 2kR + ηγ/n + δ + η² 2^(1/n) Γ(1−1/n)/(2kR) + O(R⁻²).

Subtracting the first three terms is the analytic renormalisation. For n = 4, z = −1 and l = 0, its errors at R = 10, 20 and 40 bohr are +0.06628, +0.03467 and +0.01776 rad. The leading formula gives 0.07286, 0.03643 and 0.01822 rad. The error is now steady in sign but still falls as 1/R.

The second method subtracts the computed phase of the screened point potential z exp[−(r/R)ⁿ]/r alone. That phase has the same expansion with δ = 0, so the entire 1/R term cancels. Here it was found by radial integration. The errors become 4.2×10⁻⁶, 3.2×10⁻⁷ and 2.0×10⁻⁸ rad. Each doubling of R reduces them by about 13 and then 16, which suggests an R⁻⁴ law. A plausible cause, offered as a conjecture, lies in the core. For r much smaller than R, screening changes z/r by −zr³/R⁴, but it changes z erf(r/b)/r by only erf(r/b) times that amount. The two solutions also differ there, so the two phase changes need not cancel.

**8. Choosing between the methods**

At R = 10, 20 and 40 bohr, Vincent–Phatak matching with P = 20 bohr⁻¹ has errors of −6.1×10⁻⁸, −7.6×10⁻⁸ and −5.6×10⁻⁹ rad. They do not follow a power of R, because V_s is negligible at all three radii and the edge formula contains V(R)²u(R)². The raw phases behind them are −0.906866, −0.290984 and +0.422877 rad. Their drift is removed by the matching.

The smooth calculations used P = 12 bohr⁻¹ and integrated to 2.2R. At R = 20 bohr this took 482 nodes and, with the computed point phase, left an error of 3.2×10⁻⁷ rad. Matching at 6 bohr took 252 nodes and left 1.6×10⁻⁷ rad. A dense linear solution costs roughly the cube of the number of nodes, a ratio of (482/252)³ ≈ 7. These counts follow from the chosen node rule and are not minimum costs. Smooth screening at R = 40 bohr is more accurate than that match at 6 bohr, but it uses 904 nodes.

Matching is suitable when V_s has died away at a modest radius and Coulomb functions are available there. Choose R from the tail integral, then raise P until the edge error, multiplied by a², is acceptable. Screening needs no Coulomb functions at an edge, but its accuracy depends strongly on which phase is subtracted. The matching formula used here is for one elastic channel; coupled channels need a matrix of solutions and slopes in place of one logarithmic derivative.
